**Averaged current step from one electron trapped near a Schottky contact**

The program tests the estimate $s\simeq q^2d/(\varepsilon AkT)$ for the fractional fall in current when one electron is trapped at depth $d$ below a contact of area $A$; $\varepsilon$ is the permittivity and $kT$ the thermal energy. The estimate holds when $d$ is less than the depth $x_m$ of the barrier maximum. The program asserts that a three-dimensional finite-difference solution of Poisson's equation, with an off-centre charge, reproduces the averaged potential. It also asserts the barrier shifts for traps at 2 nm and 6 nm against direct maximization, and the current step against integrated Fermi-Dirac supply functions. Further assertions cover the depletion field, the image-charge integral and the barrier fluctuation from random donors. For a 100 nm square silicon contact at 300 K and $d=2$ nm, the output gives 1.20 % from the simple formula and 1.17 % with the depletion edge included. Local averaging of the current, a rough quantum smoothing, diffusion-limited transport and tunnelling give values between 0.95 % and 1.16 %. The program asserts that all these treatments lie between 0.7 % and 1.4 %.

## Check in Python

```python
# Result under test: one electron trapped at depth d below a metal contact of
# area A raises the laterally averaged barrier by q^2 d/(eps A), if d is less
# than the depth x_m of the barrier maximum. The current falls by about
# q^2 d/(eps A kT), near one percent for d = 2 nm, A = (100 nm)^2, 300 K.
# Symbols: F field at the metal, W depletion width, N donor density,
# coul = q^2/(4 pi eps). Lengths are in nm and energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import erfc
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

q = sc.e
T = 300.0
kT = sc.k * T / q
eps_r = 11.7
coul = q / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9
side, d = 100.0, 2.0
A = side**2
N_cm = 1e16
N = N_cm * 1e-21
barrier, bias = 0.65, 0.10
m_long, m_tran = 0.98, 0.19
m_cond = 3 / (1 / m_long + 2 / m_tran)
hbar2_m = sc.hbar**2 / (m_cond * sc.m_e) / q * 1e18

# Depletion region
m_dos = (m_long * m_tran**2)**(1 / 3) * sc.m_e
Nc = 12 * (2 * np.pi * m_dos * sc.k * T / sc.h**2)**1.5 * 1e-6
fermi_gap = kT * np.log(Nc / N_cm)
bending = barrier - fermi_gap - bias
F = np.sqrt(8 * np.pi * coul * N * (bending - kT))
W = F / (4 * np.pi * coul * N)
charge_integral = quad(lambda p: 1 - np.exp(-p / kT), 0, bending)[0]
F_direct = np.sqrt(8 * np.pi * coul * N * charge_integral)
assert abs(F_direct / F - 1) < 1e-4

# Barrier maximum: formula against direct maximization
x_m = np.sqrt(coul / (4 * F))
lowering = np.sqrt(F * coul)


def bare(x):
    return barrier - F * x * (1 - x / (2 * W)) - coul / (4 * x)


def sheet(x, depth):
    near, far = np.minimum(x, depth), np.maximum(x, depth)
    return 4 * np.pi * coul / A * near * (1 - far / W)


def top(profile):
    res = minimize_scalar(lambda x: -profile(x), bounds=(0.5, 20),
                          method='bounded', options={'xatol': 1e-9})
    return res.x, -res.fun


x_top, U_top = top(bare)
assert abs(x_top / x_m - 1) < 0.02
assert abs((barrier - U_top) / lowering - 1) < 0.01
assert d < x_m

# Averaged potential: 3D finite differences, off-centre unit charge,
# insulating side walls, grounded planes at both ends
n, L, k_trap = 12, 30, 4


def second_difference(size, insulated):
    main = 2 * np.ones(size)
    if insulated:
        main[0] = main[-1] = 1
    off = -np.ones(size - 1)
    return sp.diags([off, main, off], [-1, 0, 1])


Dx, Dy = second_difference(L - 1, False), second_difference(n, True)
Ix, Iy = sp.identity(L - 1), sp.identity(n)
lap = (sp.kron(sp.kron(Dx, Iy), Iy) + sp.kron(sp.kron(Ix, Dy), Iy)
       + sp.kron(sp.kron(Ix, Iy), Dy)).tocsc()
source = np.zeros((L - 1, n, n))
source[k_trap - 1, 2, 8] = 1
phi = spsolve(lap, source.ravel()).reshape(L - 1, n, n)
planes = np.arange(1, L)
expected = (np.minimum(planes, k_trap)
            * (1 - np.maximum(planes, k_trap) / L) / n**2)
assert np.allclose(phi.mean(axis=(1, 2)), expected, rtol=1e-8)


# Point charge and its image, written without cancellation
def pair(rho, x, depth):
    r1 = np.sqrt(rho**2 + (x - depth)**2)
    r2 = np.sqrt(rho**2 + (x + depth)**2)
    return 4 * x * depth / (r1 * r2 * (r1 + r2))


def plane_integral(f):
    g = lambda r: 2 * np.pi * r * f(r)
    return quad(g, 0, 20, limit=200)[0] + quad(g, 20, np.inf, limit=200)[0]


for x_test in (1.2, x_m):
    total = plane_integral(lambda r: pair(r, x_test, d))
    assert abs(total / (4 * np.pi * min(x_test, d)) - 1) < 1e-5

# Averaged barrier shift and current step
shift_simple = 4 * np.pi * coul * d / A
shift = shift_simple * (1 - x_m / W)
U_trap = top(lambda x: bare(x) + sheet(x, d))[1]
assert abs((U_trap - U_top) / shift - 1) < 1e-3
step_simple = shift_simple / kT
step = 1 - np.exp(-shift / kT)

# Trap beyond the maximum: it weakens the field there by field_drop.
# Neglected terms are of second order in field_drop/F and x_m/W,
# together just under 0.1 percent, hence the tolerance of 0.2 percent.
d_deep = 6.0
field_drop = 4 * np.pi * coul * (1 - d_deep / W) / A
shift_deep_first = field_drop * x_m
shift_deep = shift_deep_first * (1 + x_m / (2 * W) + field_drop / (4 * F))
U_deep = top(lambda x: bare(x) + sheet(x, d_deep))[1]
assert abs((U_deep - U_top) / shift_deep - 1) < 2e-3
step_deep = 1 - np.exp(-shift_deep / kT)


def net_supply(height):
    def f(t):
        forward = np.log1p(np.exp(-(height - bias) / kT - t))
        backward = np.log1p(np.exp(-height / kT - t))
        return forward - backward
    return quad(f, 0, 50, epsabs=0, epsrel=1e-11, limit=200)[0]


step_supply = 1 - net_supply(U_trap) / net_supply(U_top)
assert abs(step_supply / step - 1) < 2e-3

# Local current averaging: blocked area on the plane x_m
bjerrum = coul / kT
area_linear = 4 * np.pi * bjerrum * d
area_plane = plane_integral(
    lambda r: -np.expm1(-bjerrum * pair(r, x_m, d)))
assert area_plane < area_linear

# Highest barrier along each straight path normal to the contact
log_rho = np.linspace(np.log(1e-3), np.log(1e4), 700)
rho = np.exp(log_rho)
xs = np.linspace(0.3, 12, 2341)
U_xs = bare(xs)
rise = np.array([np.max(U_xs + coul * pair(r, xs, d)) for r in rho])
rise = rise - U_xs.max()
area_path = trapezoid(-2 * np.pi * rho**2 * np.expm1(-rise / kT), log_rho)

# Thermal quantum smoothing of the point charge (rough, isotropic mass)
sigma = np.sqrt(hbar2_m / (12 * kT))


def smooth_pair(r):
    r1 = np.sqrt(r**2 + (x_m - d)**2)
    return pair(r, x_m, d) - erfc(r1 / (np.sqrt(2) * sigma)) / r1


area_smooth = plane_integral(lambda r: -np.expm1(-bjerrum * smooth_pair(r)))


# Diffusion-limited current: inverse integral of exp(U/kT)
def resistance_integral(with_trap):
    def f(x):
        extra = sheet(x, d) if with_trap else 0.0
        return np.exp((bare(x) + extra - U_top) / kT)
    return (quad(f, 0.05, d, epsrel=1e-10)[0]
            + quad(f, d, W, epsrel=1e-10, limit=300)[0])


step_diff = 1 - resistance_integral(False) / resistance_integral(True)

# Tunnelling and thermionic current with a semiclassical transmission
xg = np.arange(0.05, 120, 0.02)
energy = U_top + kT * np.linspace(-9, 20, 581)
hbar_omega = np.sqrt(hbar2_m * coul / (2 * x_m**3))


def transmitted(profile):
    peak = profile.max()
    exponent = np.empty(energy.size)
    for i, e in enumerate(energy):
        if e < peak:
            root = np.sqrt(2 * np.clip(profile - e, 0, None) / hbar2_m)
            exponent[i] = 2 * trapezoid(root, xg)
        else:
            exponent[i] = -2 * np.pi * (e - peak) / hbar_omega
    trans = 1 / (1 + np.exp(np.clip(exponent, -600, 600)))
    return trapezoid(trans * np.exp(-(energy - U_top) / kT), energy) / kT


tunnel_bare = transmitted(bare(xg))
step_tunnel = 1 - transmitted(bare(xg) + sheet(xg, d)) / tunnel_bare

# Every treatment must support the claim of about one percent
steps = [step_simple, step, area_plane / A, area_path / A,
         area_smooth / A, step_diff, step_tunnel]
assert all(0.007 < s < 0.014 for s in steps)

# Part of the averaged shift outside the square if the metal is much wider
# and the depletion edge is far away
inside = 4 * dblquad(lambda y, z: pair(np.hypot(y, z), x_m, d),
                     0, side / 2, 0, side / 2, epsabs=1e-4, epsrel=1e-5)[0]
outside = 1 - inside / (4 * np.pi * d)

# Random dopants: rms fluctuation of the barrier at x_m, open half-space
rms = coul * np.sqrt(4 * np.pi * N * x_m)
lg = np.linspace(-16, 12, 2801)
rg = np.exp(lg)


def ring_square(s):
    return trapezoid(2 * np.pi * rg**2 * pair(rg, 1.0, s)**2, lg)


volume = (quad(ring_square, 0, 1, limit=100, epsrel=1e-5)[0]
          + quad(ring_square, 1, 2, limit=100, epsrel=1e-5)[0]
          + quad(ring_square, 2, 200, limit=100, epsrel=1e-5)[0]
          + 2 * np.pi / 200)
rms_direct = coul * np.sqrt(N * x_m * volume)
assert abs(rms_direct / rms - 1) < 2e-3
dopants = N * A * W

# Current, series resistance and shot noise (rough material inputs)
richardson, mobility, neutral_nm = 110.0, 1200.0, 100.0
current = (richardson * T**2 * np.exp(-U_top / kT)
           * np.expm1(bias / kT) * A * 1e-14)
resistance = neutral_nm * 1e-7 / (q * N_cm * mobility * A * 1e-14)
count_time = q / (current * step**2)
E00 = 0.5 * np.sqrt(hbar2_m * 4 * np.pi * coul * N)
occupation = np.exp(-(U_top - bias) / kT)
T_hot = 273.15 + 85
breakdown = 3e5

print(f"Temperature: {T:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Contact side: {side:.0f} nm; trap depth: {d:.1f} nm")
print(f"Donor density: {N_cm:.1e} cm^-3")
print(f"Barrier (rough): {barrier:.2f} eV; forward bias: {bias:.2f} V")
print(f"Masses long., transv.: {m_long:.2f}, {m_tran:.2f} m_e")
print(f"Conductivity mass: {m_cond:.3f} m_e")
print(f"Effective density of states: {Nc:.2e} cm^-3")
print(f"Conduction edge above Fermi level: {fermi_gap:.3f} eV")
print(f"Band bending: {bending:.3f} eV")
print(f"Field at metal: {F*1e4:.1f} kV/cm")
print(f"Depletion width: {W:.0f} nm")
print(f"Depth of barrier maximum: {x_m:.2f} nm")
print(f"Image-force lowering: {lowering*1e3:.1f} meV")
print(f"q^2/(4 pi eps): {coul:.4f} eV nm; over kT: {bjerrum:.2f} nm")
print(f"Averaged shift, simple: {shift_simple*1e3:.3f} meV")
print(f"Averaged shift, depletion edge: {shift*1e3:.3f} meV")
print(f"Current step, simple: {step_simple*100:.2f} %")
print(f"Current step, depletion edge: {step*100:.2f} %")
print(f"Current step, supply integral: {step_supply*100:.2f} %")
print(f"Deep trap at {d_deep:.0f} nm, first order: "
      f"{shift_deep_first*1e3:.3f} meV")
print(f"Deep trap, corrected shift: {shift_deep*1e3:.3f} meV")
print(f"Deep trap, direct maximum: {(U_deep-U_top)*1e3:.3f} meV")
print(f"Step for deep trap: {step_deep*100:.2f} %")
print(f"Blocked area, linear: {area_linear:.1f} nm^2")
print(f"Blocked area, local on plane: {area_plane:.1f} nm^2")
print(f"Step, local on plane: {area_plane/A*100:.2f} %")
print(f"Step, highest point on path: {area_path/A*100:.2f} %")
print(f"Quantum smoothing length: {sigma:.2f} nm")
print(f"Step, quantum-smoothed local: {area_smooth/A*100:.2f} %")
print(f"Step, diffusion limit: {step_diff*100:.2f} %")
print(f"Length for drop kT/q in surface field: {kT/F:.1f} nm")
print(f"Step with tunnelling: {step_tunnel*100:.2f} %")
print(f"Current factor, semiclassical transmission: {tunnel_bare:.3f}")
print(f"Tunnelling energy E00: {E00*1e3:.2f} meV")
print(f"Shift outside square, wide metal, far depletion edge: {outside*100:.1f} %")
print(f"Mean donors in depletion region: {dopants:.0f}")
print(f"Rms barrier from random donors, half-space: {rms*1e3:.2f} meV")
print(f"Rms over kT: {rms/kT*100:.1f} %")
print(f"Richardson constant (rough): {richardson:.0f} A/(cm^2 K^2)")
print(f"Current: {current*1e12:.2f} pA")
print(f"Counting time, shot noise = step: {count_time*1e3:.2f} ms")
print(f"Mobility (rough): {mobility:.0f} cm^2/Vs")
print(f"Neutral pillar length: {neutral_nm:.0f} nm")
print(f"Series resistance: {resistance/1e3:.0f} kohm")
print(f"Series voltage drop: {current*resistance*1e6:.3f} uV")
print(f"Occupation at barrier top: {occupation:.1e}")
print(f"Field / rough breakdown field: {F*1e7/breakdown:.2f}")
print(f"Simple step at {T_hot:.0f} K: {step_simple*T/T_hot*100:.2f} %")
print("PASS")
```

Running it gives:

```
Temperature: 300 K; kT: 25.85 meV
Relative permittivity: 11.7
Contact side: 100 nm; trap depth: 2.0 nm
Donor density: 1.0e+16 cm^-3
Barrier (rough): 0.65 eV; forward bias: 0.10 V
Masses long., transv.: 0.98, 0.19 m_e
Conductivity mass: 0.260 m_e
Effective density of states: 2.83e+19 cm^-3
Conduction edge above Fermi level: 0.205 eV
Band bending: 0.345 eV
Field at metal: 31.4 kV/cm
Depletion width: 203 nm
Depth of barrier maximum: 3.13 nm
Image-force lowering: 19.7 meV
q^2/(4 pi eps): 0.1231 eV nm; over kT: 4.76 nm
Averaged shift, simple: 0.309 meV
Averaged shift, depletion edge: 0.305 meV
Current step, simple: 1.20 %
Current step, depletion edge: 1.17 %
Current step, supply integral: 1.17 %
Deep trap at 6 nm, first order: 0.470 meV
Deep trap, corrected shift: 0.479 meV
Deep trap, direct maximum: 0.479 meV
Step for deep trap: 1.84 %
Blocked area, linear: 119.6 nm^2
Blocked area, local on plane: 95.6 nm^2
Step, local on plane: 0.96 %
Step, highest point on path: 0.98 %
Quantum smoothing length: 0.97 nm
Step, quantum-smoothed local: 0.95 %
Step, diffusion limit: 1.09 %
Length for drop kT/q in surface field: 8.2 nm
Step with tunnelling: 1.16 %
Current factor, semiclassical transmission: 1.024
Tunnelling energy E00: 1.06 meV
Shift outside square, wide metal, far depletion edge: 5.6 %
Mean donors in depletion region: 20
Rms barrier from random donors, half-space: 2.44 meV
Rms over kT: 9.4 %
Richardson constant (rough): 110 A/(cm^2 K^2)
Current: 1.19 pA
Counting time, shot noise = step: 0.98 ms
Mobility (rough): 1200 cm^2/Vs
Neutral pillar length: 100 nm
Series resistance: 52 kohm
Series voltage drop: 0.062 uV
Occupation at barrier top: 1.2e-09
Field / rough breakdown field: 0.10
Simple step at 358 K: 1.00 %
PASS
```
